# Pipek-Mezey Wannier functions in PAW and their sigma-pi separation: test program

```python
"""
Result under test: Pipek-Mezey Wannier functions from PAW weight matrices
    Q^A = <ps|w_A|ps> + sum_a P^a+ (<phi|w_A|phi> - <phi_s|w_A|phi_s>) P^a
maximize F = sum_n sum_A (q_n^A)^2, q_n^A = <w_n|w_A|w_n>, over unitary U(k).
For a planar chain the sigma-pi separated functions are stationary against
sigma-pi mixing, every
sigma-pi pair rotation by theta changes F by
    -(1/2) sin(2 theta)^2 sum_A (q_sigma^A - q_pi^A)^2,
and they are a local maximum against such mixing if the sigma-pi block of
the Hessian is negative definite.
Symbols: ps = smooth pseudo function, phi/phi_s = full/smooth partial waves,
D = phi - phi_s (zero outside the sphere), P = projector overlaps,
w_A(r) = smooth atomic weight, summing to one over all atoms.
Model: polar zigzag chain in the plane z = 0, periodic along x.
Lengths in bohr, energies in eV.
"""
import numpy as np
from scipy.linalg import eigh

rng = np.random.default_rng(7)
N = 5                                   # cells in the supercell = k points
CELL = 4.6
L = N * CELL
HOME = np.array([[0.0, -0.65, 0.0], [2.1, 0.65, 0.0],
                 [0.0, -2.75, 0.0], [2.1, 2.75, 0.0]])   # A, B, cap A, cap B
ATOMS = np.array([r + [c * CELL, 0, 0] for c in range(N) for r in HOME])
ALPHA_S, ALPHA_P, ALPHA_CAP = 0.50, 0.45, 0.45
RC, CORE_S, CORE_P = 1.1, -1.2, 1.5     # sphere radius, core amplitudes
WIDTH = 1.1                             # width of the atomic weight Gaussians
NB, NOCC = 10, 5
START = [0, 4, 8, 9]                    # first basis function of each atom
ONSITE = np.array([-16, -9, -9, -9, -22, -12, -12, -12, -13, -13.0])
WH = 1.75                               # Wolfsberg-Helmholz factor


def displacement(points, centre):
    d = points - centre
    d[:, 0] -= L * np.round(d[:, 0] / L)
    return d


def smooth_basis(points):
    out = np.empty((len(points), N * NB))
    for i, centre in enumerate(ATOMS):
        cell, kind = divmod(i, 4)
        j = cell * NB + START[kind]
        d = displacement(points, centre)
        r2 = (d * d).sum(1)
        a = ALPHA_S if kind < 2 else ALPHA_CAP
        out[:, j] = (2 * a / np.pi) ** 0.75 * np.exp(-a * r2)
        if kind < 2:
            a = ALPHA_P
            g = (2 * a / np.pi) ** 0.75 * 2 * np.sqrt(a) * np.exp(-a * r2)
            out[:, j + 1:j + 4] = d * g[:, None]
    return out


def core_difference(d):
    u = np.clip(1 - (d * d).sum(1) / RC**2, 0, None) ** 6
    return np.column_stack([CORE_S * u, CORE_P * d * u[:, None]])


def home_weights(points):
    r2 = np.column_stack([(displacement(points, c) ** 2).sum(1) for c in ATOMS])
    g = np.exp(-(r2 - r2.min(1)[:, None]) / (2 * WIDTH**2))
    return (g[:, :4] / g.sum(1)[:, None]).T


def uniform_grid(nx, ny, nz):
    h = L / nx
    x = np.arange(nx) * h
    y = (np.arange(ny) - (ny - 1) / 2) * h
    z = (np.arange(nz) - (nz - 1) / 2) * h
    g = np.stack(np.meshgrid(x, y, z, indexing="ij"), -1).reshape(-1, 3)
    return g, h**3


def sphere_grid(nr=24, nt=14, nphi=28):
    r, wr = np.polynomial.legendre.leggauss(nr)
    r, wr = RC * (r + 1) / 2, RC * wr / 2
    c, wc = np.polynomial.legendre.leggauss(nt)
    f = 2 * np.pi * (np.arange(nphi) + 0.5) / nphi
    R, C, PH = np.meshgrid(r, c, f, indexing="ij")
    s = np.sqrt(1 - C * C)
    pts = np.stack([R * s * np.cos(PH), R * s * np.sin(PH), R * C], -1)
    w = (wr * r * r)[:, None, None] * wc[None, :, None] * np.ones(nphi)
    return pts.reshape(-1, 3), w.ravel() * 2 * np.pi / nphi


# ---- PAW road: coarse grid for the smooth part, spheres for the rest
pts, vol = uniform_grid(60, 42, 28)
ps = smooth_basis(pts)
W_smooth = np.array([ps.T @ (ps * (w * vol)[:, None]) for w in home_weights(pts)])
W_one = np.zeros_like(W_smooth)         # one-centre part
W_rem = np.zeros_like(W_smooth)         # remainder left out by PAW
sph, sph_w = sphere_grid()
projections = {}
for i, centre in enumerate(ATOMS):
    cell, kind = divmod(i, 4)
    if kind > 1:
        continue
    j = cell * NB + START[kind]
    local = smooth_basis(sph + centre)
    own, D = local[:, j:j + 4], core_difference(sph)
    norm = (D * own * sph_w[:, None]).sum(0)
    P = (D * sph_w[:, None]).T @ local / norm[:, None]
    projections[i] = P
    full, residual = own + D, local - own @ P
    for A, w in enumerate(home_weights(sph + centre)):
        ww = (w * sph_w)[:, None]
        W_one[A] += P.T @ (full.T @ (ww * full) - own.T @ (ww * own)) @ P
        X = P.T @ (D.T @ (ww * residual))
        W_rem[A] += X + X.T
W_paw = W_smooth + W_one

# ---- reference road: reconstructed functions integrated on a fine grid
pts, vol = uniform_grid(100, 70, 46)
ae = smooth_basis(pts)
for i, P in projections.items():
    d = displacement(pts, ATOMS[i])
    inside = (d * d).sum(1) < RC**2
    ae[inside] += core_difference(d[inside]) @ P
W_ref = np.array([ae.T @ (ae * (w * vol)[:, None]) for w in home_weights(pts)])
S_ref = ae.T @ ae * vol
angle = 2 * np.pi * pts[:, 0] / L
fields = [L / (2 * np.pi) * np.cos(angle), L / (2 * np.pi) * np.sin(angle),
          pts[:, 1], pts[:, 2]]
R_ops = np.array([ae.T @ (ae * (f * vol)[:, None]) for f in fields])
del ae, ps


def all_cells(W):
    return np.array([np.roll(W[A], (c * NB, c * NB), (0, 1))
                     for c in range(N) for A in range(4)])


S = all_cells(W_paw).sum(0)
err_overlap = abs(S - S_ref).max()
err_weight = abs(W_ref - W_paw - W_rem).max()
assert err_overlap < 5e-5 and err_weight < 5e-5
assert abs(W_one).max() > 100 * err_weight

scale = 1 / np.sqrt(np.diag(S))
norms = np.outer(scale, scale)
S, S_ref, R_ops = S * norms, S_ref * norms, R_ops * norms
W_paw, W_smooth, W_ref = W_paw * norms, W_smooth * norms, W_ref * norms
is_pi = np.isin(np.arange(N * NB) % NB, [3, 7])
mirror_block = abs(W_ref[:, is_pi][:, :, ~is_pi]).max()
assert mirror_block < 1e-10

# ---- model bands and occupied Bloch functions
eps = np.tile(ONSITE, N)
H = WH * 0.5 * (eps[:, None] + eps[None, :]) * S
np.fill_diagonal(H, eps)
C, bands = [], []
for k in 2 * np.pi * np.arange(N) / N:
    phase = np.exp(1j * k * np.arange(N))
    Hk = np.einsum("mrn,r->mn", H[:NB].reshape(NB, N, NB), phase)
    Sk = np.einsum("mrn,r->mn", S[:NB].reshape(NB, N, NB), phase)
    e, v = eigh((Hk + Hk.conj().T) / 2, (Sk + Sk.conj().T) / 2)
    bands.append(e)
    C.append(np.kron(phase[:, None] / np.sqrt(N), v[:, :NOCC]))
bands = np.array(bands)
gap = bands[:, NOCC].min() - bands[:, NOCC - 1].max()
assert gap > 0.5
for Ck in C:
    z = Ck[is_pi]
    n_pi = np.trace(z.conj().T @ S[np.ix_(is_pi, is_pi)] @ z).real
    assert abs(n_pi - 1) < 1e-8         # one occupied pi band at every k
Call = np.hstack(C)


def to_bands(W):
    return Call.conj().T @ W @ Call


Q = to_bands(all_cells(W_paw))
R = to_bands(R_ops)


# ---- objective, gradient and unitary conjugate gradients
def inner(X, Y):
    return float(np.sum(X.conj() * Y).real)


def value_gradient(U, ops):
    V = U.reshape(N * NOCC, NOCC) / np.sqrt(N)
    OV = ops @ V
    q = np.einsum("mn,amn->an", V.conj(), OV).real
    Gam = 4 / np.sqrt(N) * np.einsum("an,amn->mn", q, OV)
    X = U.conj().transpose(0, 2, 1) @ Gam.reshape(N, NOCC, NOCC)
    return (q * q).sum(), (X - X.conj().transpose(0, 2, 1)) / 2


def rotate(U, D, t):
    w, v = np.linalg.eigh(-1j * D)
    return U @ ((v * np.exp(1j * t * w)[:, None, :]) @ v.conj().transpose(0, 2, 1))


def maximize(U, ops, tol=1e-7, max_steps=1500):
    F, G = value_gradient(U, ops)
    D, trial = G, 0.1 / (abs(G).max() + 1e-12)
    for step in range(max_steps):
        g2 = inner(G, G)
        if np.sqrt(g2) < tol:
            break
        slope = inner(D, G)
        if slope <= 0:
            D, slope = G, g2
        s1 = inner(D, value_gradient(rotate(U, D, trial), ops)[1])
        t = trial * slope / (slope - s1) if s1 < slope else 2 * trial
        t = min(t, 4 * trial, 1 / abs(D).max())
        for _ in range(40):
            U_new = rotate(U, D, t)
            F_new, G_new = value_gradient(U_new, ops)
            if F_new >= F + 1e-4 * t * slope - 1e-13 * max(1, F):
                break
            t /= 2
        beta = max(0.0, inner(G_new, G_new - G) / g2)
        U, F, G, D, trial = U_new, F_new, G_new, G_new + beta * D, t
    return U, F, np.sqrt(inner(G, G)), step


def coefficients(U):
    return Call @ U.reshape(N * NOCC, NOCC) / np.sqrt(N)


def populations(U, W):
    c = coefficients(U)
    return np.einsum("mn,amn->an", c.conj(), all_cells(W) @ c).real


def leakage(U):
    z = coefficients(U)[is_pi]
    t = np.einsum("mn,mn->n", z.conj(), S[np.ix_(is_pi, is_pi)] @ z).real
    return np.minimum(abs(t), abs(1 - t)).max()


def mixing_curvature(U, ops):
    """Largest second derivative of F over all sigma-pi mixings, column 4 = pi;
    a mixing equal at all k by an angle theta has unit length in theta."""
    E = []
    for k in range(N):
        for s in range(4):
            for x in (1, 1j):
                K = np.zeros((N, NOCC, NOCC), complex)
                K[k, 4, s], K[k, s, 4] = x, -np.conj(x)
                E.append(K / np.sqrt(2))
    h = 1e-4
    M = np.array([[inner(a, dG) for a in E] for dG in
                  [(value_gradient(rotate(U, b, h), ops)[1]
                    - value_gradient(rotate(U, b, -h), ops)[1]) / (2 * h)
                   for b in E]])
    return 2 * N * np.linalg.eigvalsh((M + M.T) / 2).max()


# ---- separated trial functions: four sigma bonds and one pi bond
def bond(i, j):
    t = np.zeros(N * NB)
    e = ATOMS[j] - ATOMS[i]
    e = e / np.linalg.norm(e)
    for atom, sign in ((i, 1), (j, -1)):
        cell, kind = divmod(atom, 4)
        m = cell * NB + START[kind]
        t[m] = 1
        if kind < 2:
            t[m + 1:m + 4] = sign * e
    return t


PAIRS = [(0, 1), (1, 4), (0, 2), (1, 3), (0, 1)]
NAMES = ["sigma A=B", "sigma B-A'", "sigma A-cap", "sigma B-cap", "pi A=B"]
pi_trial = np.zeros(N * NB)
pi_trial[[3, 7]] = 1
trial_set = np.column_stack([bond(*p) for p in PAIRS[:4]] + [pi_trial])
U_guess = []
for Ck in C:
    a, sv, b = np.linalg.svd(Ck.conj().T @ S @ trial_set)
    assert sv.min() > 0.05
    U_guess.append(a @ b)
U_guess = np.array(U_guess)

# gradient against finite differences at a generic mixed point
K = rng.normal(size=(N, NOCC, NOCC)) + 1j * rng.normal(size=(N, NOCC, NOCC))
K = (K - K.conj().transpose(0, 2, 1)) / 2
U_any = rotate(U_guess, K, 0.3)
fd = (value_gradient(rotate(U_any, K, 1e-5), Q)[0]
      - value_gradient(rotate(U_any, K, -1e-5), Q)[0]) / 2e-5
grad_slope = inner(K, value_gradient(U_any, Q)[1])
assert abs(fd - grad_slope) < 1e-6 * max(1, abs(fd))

F_guess = value_gradient(U_guess, Q)[0]
U_pm, F_pm, g_pm, steps_pm = maximize(U_guess, Q)
assert g_pm < 1e-6 and F_pm >= F_guess and leakage(U_pm) < 1e-10
q_paw, q_ref = populations(U_pm, W_paw), populations(U_pm, W_ref)
q_smooth = populations(U_pm, W_smooth)

# Wannier functions of all cells are orthonormal in the fine-grid overlap
c0 = coefficients(U_pm)
shifted = np.hstack([np.roll(c0, c * NB, axis=0) for c in range(N)])
err_ortho = abs(shifted.conj().T @ S_ref @ shifted - np.eye(N * NOCC)).max()
assert err_ortho < 1e-3

# pair rotation of the sigma and pi functions of the double bond
theta = 0.4
rot = np.eye(NOCC)
rot[0, 0] = rot[4, 4] = np.cos(theta)
rot[4, 0], rot[0, 4] = np.sin(theta), -np.sin(theta)
pair_sum = ((q_paw[:, 0] - q_paw[:, 4]) ** 2).sum()
change = value_gradient(U_pm @ rot, Q)[0] - F_pm
law = -0.5 * np.sin(2 * theta) ** 2 * pair_sum
assert abs(change - law) < 1e-9
curv_pm = mixing_curvature(U_pm, Q)
assert curv_pm < 0

# minimal spread: same algorithm, position operators instead of weights
U_sp, _, _, _ = maximize(U_guess, R[:3])
F_sp, G_sp = value_gradient(U_sp, R)
assert np.sqrt(inner(G_sp, G_sp)) < 1e-5    # separated point is stationary too
curv_sp = mixing_curvature(U_sp, R)
assert curv_sp > 0

# starts that mix sigma and pi strongly
runs_pm, runs_sp, start_leak = [], [], []
for _ in range(6):
    X = np.linalg.qr(rng.normal(size=(5, 5)) + 1j * rng.normal(size=(5, 5)))[0]
    start_leak.append(leakage(U_guess @ X))
    U1, F1, g1, n1 = maximize(U_guess @ X, Q)
    runs_pm.append((F1, leakage(U1), g1, n1))
    U2, F2, g2, n2 = maximize(U_guess @ X, R, tol=1e-5, max_steps=600)
    runs_sp.append((F2, leakage(U2), g2, n2))
best_pm, best_sp = max(runs_pm), max(runs_sp)
assert best_pm[0] < F_pm + 1e-6
assert abs(best_pm[0] - F_pm) < 1e-6 and best_pm[1] < 1e-4
assert best_sp[0] > F_sp + 1e-3 and best_sp[1] > 0.1

print(f"cells = k points: {N}; cell length: {CELL} bohr")
print("home atoms A, B, cap A, cap B (x, y) in bohr:", HOME[:, :2].tolist())
print(f"bond lengths A=B, B-A': {np.linalg.norm(ATOMS[1]-ATOMS[0]):.3f},"
      f" {np.linalg.norm(ATOMS[4]-ATOMS[1]):.3f} bohr")
print(f"Gaussian exponents s, p, cap: {ALPHA_S}, {ALPHA_P}, {ALPHA_CAP} bohr^-2")
print(f"sphere radius {RC} bohr; weight width {WIDTH} bohr")
print(f"core amplitudes s, p: {CORE_S} bohr^-3/2, {CORE_P} bohr^-5/2")
print("on-site energies per cell (eV):", ONSITE.tolist(), "factor", WH)
print(f"band gap on the k mesh: {gap:.3f} eV")
print(f"largest one-centre weight element: {abs(W_one).max():.4f}")
print(f"largest PAW remainder element: {abs(W_rem).max():.2e}")
print(f"weight identity error: {err_weight:.1e}; overlap error: {err_overlap:.1e}")
print(f"largest sigma-pi weight element: {mirror_block:.1e}")
print(f"slope by difference, by gradient: {fd:.8f}, {grad_slope:.8f}")
print(f"F start, F maximum: {F_guess:.6f}, {F_pm:.6f}; CG steps {steps_pm}")
print(f"final gradient {g_pm:.1e}; leakage {leakage(U_pm):.1e}")
print(f"Wannier orthonormality error: {err_ortho:.1e}")
print("function: populations on its two atoms, rest, total smooth-only")
for n, (i, j) in enumerate(PAIRS):
    rest = q_paw[:, n].sum() - q_paw[i, n] - q_paw[j, n]
    print(f"  {NAMES[n]:12s} {q_paw[i, n]:.4f} {q_paw[j, n]:.4f}"
          f" {rest:.4f} {q_smooth[:, n].sum():.4f}")
print(f"largest population error of PAW weights: {abs(q_paw-q_ref).max():.2e}")
print(f"sum of squared sigma-pi population differences: {pair_sum:.6f}")
print(f"pair rotation {theta} rad: change {change:.8f}, law {law:.8f}")
print(f"largest mixing curvature, Pipek-Mezey: {curv_pm:.5f} rad^-2")
print(f"largest mixing curvature, sum of squared position averages: {curv_sp:.4f} bohr^2 rad^-2")
print(f"mixed starts: leakage from {min(start_leak):.3f} to {max(start_leak):.3f}")
print("Pipek-Mezey runs: F, leakage, gradient, steps")
for r in runs_pm:
    print(f"  {r[0]:.6f} {r[1]:.1e} {r[2]:.1e} {r[3]}")
print(f"spread lowered by mixing: {best_sp[0]-F_sp:.4f} bohr^2 per cell")
print(f"leakage at the smallest spread found: {best_sp[1]:.4f};"
      f" gradient {best_sp[2]:.1e} bohr^2")
print("success")
```

Printed output:

```
cells = k points: 5; cell length: 4.6 bohr
home atoms A, B, cap A, cap B (x, y) in bohr: [[0.0, -0.65], [2.1, 0.65], [0.0, -2.75], [2.1, 2.75]]
bond lengths A=B, B-A': 2.470, 2.818 bohr
Gaussian exponents s, p, cap: 0.5, 0.45, 0.45 bohr^-2
sphere radius 1.1 bohr; weight width 1.1 bohr
core amplitudes s, p: -1.2 bohr^-3/2, 1.5 bohr^-5/2
on-site energies per cell (eV): [-16.0, -9.0, -9.0, -9.0, -22.0, -12.0, -12.0, -12.0, -13.0, -13.0] factor 1.75
band gap on the k mesh: 3.908 eV
largest one-centre weight element: 0.0947
largest PAW remainder element: 1.12e-04
weight identity error: 2.5e-06; overlap error: 3.3e-06
largest sigma-pi weight element: 1.1e-17
slope by difference, by gradient: -3.85948260, -3.85948261
F start, F maximum: 1.925485, 1.942319; CG steps 11
final gradient 7.3e-08; leakage 4.4e-16
Wannier orthonormality error: 2.9e-06
function: populations on its two atoms, rest, total smooth-only
  sigma A=B    0.3839 0.4395 0.1767 1.0470
  sigma B-A'   0.4487 0.3430 0.2083 1.0268
  sigma A-cap  0.3313 0.6067 0.0619 1.0142
  sigma B-cap  0.3676 0.5526 0.0798 1.0135
  pi A=B       0.1903 0.5287 0.2810 0.9542
largest population error of PAW weights: 5.10e-05
sum of squared sigma-pi population differences: 0.053605
pair rotation 0.4 rad: change -0.01379248, law -0.01379248
largest mixing curvature, Pipek-Mezey: -0.20204 rad^-2
largest mixing curvature, sum of squared position averages: 1.9629 bohr^2 rad^-2
mixed starts: leakage from 0.297 to 0.483
Pipek-Mezey runs: F, leakage, gradient, steps
  1.942319 8.8e-15 6.0e-08 32
  1.942319 2.4e-13 5.7e-08 33
  1.942319 2.8e-13 9.1e-08 28
  1.942319 2.0e-13 5.4e-08 34
  1.942319 2.4e-14 8.0e-08 29
  1.942319 8.2e-14 6.2e-08 29
spread lowered by mixing: 0.2137 bohr^2 per cell
leakage at the smallest spread found: 0.5000; gradient 9.6e-06 bohr^2
success
```
